# Choosing a Fröhlich polaron correction with Feynman's variational bound

## The decision

A calculation with clamped nuclei gives a band edge for a carrier that the lattice does not follow. In a polar wide-gap material the long-range optical phonons lower the carrier's energy, and the user must choose how to add that shift: by second-order perturbation theory, by a localized carrier in a static polarization, or by a variational treatment that interpolates between them. At coupling five, second order gives $-5$ phonon energies, while Feynman's path-integral bound gives $-5.44$. With a 44 meV phonon the choice moves the band edge by 19 meV.

The setting should therefore follow the dimensionless coupling $\alpha$. A phonon cutoff and a number of quadrature points may have to be chosen as well. The derivation below shows what each of them does.

## What the model contains

One carrier of isotropic band mass $m$ couples linearly to one dispersionless polar mode of frequency $\omega$ in a continuum. Units are $\hbar=m=\omega=1$, so energies are in $\hbar\omega$ and lengths in $\ell=\sqrt{\hbar/m\omega}$. With the phonon zero-point energy removed,

$$H=\frac{p^2}{2}+\sum_k a_k^\dagger a_k+\sum_k\left(V_ka_ke^{ik\cdot x}+\text{h.c.}\right),\qquad |V_k|^2=\frac{2\sqrt2\,\pi\alpha}{k^2\mathcal V},$$

where $\mathcal V$ is the volume. The Fourier integral of $1/k^2$ is $1/(4\pi r)$, so

$$\sum_k|V_k|^2e^{ik\cdot r}=\frac{\alpha}{\sqrt2\,r}. \tag{1}$$

Two static equal charges attract through the lattice with energy $-2\sum_k|V_k|^2\cos k\cdot r=-\sqrt2\alpha/r$. This must be the difference between static and high-frequency screening:

$$\sqrt2\,\alpha\,\hbar\omega\,\ell=\frac{e^2}{4\pi\epsilon_0}\kappa,\qquad \kappa=\frac1{\varepsilon_\infty}-\frac1{\varepsilon_0}.$$

Here $\varepsilon_\infty,\varepsilon_0$ are relative dielectric constants and $\epsilon_0$ is the vacuum permittivity. Insert $e^2/(4\pi\epsilon_0)=2\,\mathrm{Ry}\,a_B$ and $\ell=a_B\sqrt{2\,\mathrm{Ry}\,m_e/(m\hbar\omega)}$, with $a_B$ the Bohr radius:

$$\alpha=\kappa\sqrt{\frac{\mathrm{Ry}}{\hbar\omega}\frac{m}{m_e}}. \tag{2}$$

The mass here is the bare band mass. A mass or band edge that already includes these phonons would count them twice.

## Removing the phonons

Write the partition function as an integral over closed carrier paths $x(\tau)$ of imaginary duration $\beta=\hbar\omega/k_BT$. For a given path the phonons are oscillators with a linear source, so their thermal average is Gaussian and equals the exponential of half the second moment of the coupling. For $\Delta=|\tau-\sigma|$ and occupation $n=1/(e^\beta-1)$, emission followed by absorption has weight $(1+n)e^{-\Delta}$, and the reverse order has weight $ne^\Delta$. Their sum is

$$\frac{e^{\beta-\Delta}+e^\Delta}{e^\beta-1}=\frac{\cosh(\beta/2-\Delta)}{\sinh(\beta/2)}\equiv G_1(\Delta).$$

The terms $k$ and $-k$ combine into a cosine, and (1) gives the weight $e^{-S}$ with

$$S=\frac12\int_0^\beta\dot x^2d\tau-\frac{\alpha}{2\sqrt2}\iint\frac{G_1(\tau-\sigma)}{|x(\tau)-x(\sigma)|}d\tau d\sigma. \tag{3}$$

The carrier is attracted to its own past because the lattice remembers where it was.

## A trial action that can be solved

Let $S_T$ be a real trial action, with averages $\langle\cdots\rangle$ taken in its weight. For $X=S-S_T$, the convex function $e^{-X}$ lies above its tangent at $\langle X\rangle$. Averaging the tangent gives $\langle e^{-X}\rangle\ge e^{-\langle X\rangle}$, hence

$$F\le F_T+\frac1\beta\langle S-S_T\rangle. \tag{4}$$

To imitate the lattice, attach a second mass $M$ at position $y$ by a spring $K$. Its action is $\frac12M\dot y^2+\frac12K(x-y)^2$. With $x$ held fixed, $y$ has frequency $w=\sqrt{K/M}$ and correlation $G_w(\Delta)/(2Mw)$ per component, where

$$G_w(\Delta)=\frac{\cosh[w(\beta/2-\Delta)]}{\sinh(w\beta/2)},\qquad \int_0^\beta G_w\,d\sigma=\frac2w.$$

Integrating out $y$, driven by the source $Kx$, leaves

$$\frac K2\int x^2d\tau-\frac{K^2}{4Mw}\iint G_w\,x(\tau)\cdot x(\sigma)\,d\tau d\sigma.$$

Since $K/M=w^2$, the prefactor is $Kw/4$. Substitute $x\cdot x'=\frac12(x^2+x'^2-|x-x'|^2)$. The squares contribute $-\frac K2\int x^2$ and cancel the first term. What remains is

$$S_{\rm mem}=\frac{Kw}{8}\iint G_w(\tau-\sigma)|x(\tau)-x(\sigma)|^2d\tau d\sigma.$$

The relative vibration has reduced mass $\mu=M/(1+M)$ and frequency $v$, where $v^2=K/\mu=K+w^2$. Therefore

$$K=v^2-w^2,\qquad 1+M=\frac{v^2}{w^2},\qquad v\ge w.$$

The two-body partition function is that of a free mass $1+M$ times three oscillators of frequency $v$. Dividing by the factor $[2\sinh(w\beta/2)]^{-3}$ from the $y$ integration, and by the free-carrier partition function, gives

$$F_T-F_{\rm free}=\frac3\beta\left[\ln\frac{\sinh(v\beta/2)}{\sinh(w\beta/2)}-\ln\frac vw\right]. \tag{5}$$

At fixed $w$, $S_{\rm mem}$ is proportional to $K$, so $\langle S_{\rm mem}\rangle=K\,\partial(\beta F_T)/\partial K$. With $\partial v/\partial K=1/(2v)$,

$$\frac{\langle S_{\rm mem}\rangle}{\beta}=\frac{3(v^2-w^2)}{4v}\left[\coth\frac{v\beta}2-\frac2{v\beta}\right]. \tag{6}$$

## The Coulomb average and the bound

Let $D(\tau)$ be the mean square displacement per component. The carrier is at $x=R+\frac{M}{1+M}u$, with centre of mass $R$ and relative coordinate $u=x-y$. For $R$, two free stretches of durations $\tau$ and $\beta-\tau$ join the same points; their inverse variances add, giving $\tau(1-\tau/\beta)/(1+M)$. The displacement of $u$ follows from the oscillator correlation, and its prefactor is $[M/(1+M)]^2/(\mu v)=(v^2-w^2)/v^3$. Thus

$$D_\beta(\tau)=\frac{w^2}{v^2}\tau\left(1-\frac\tau\beta\right)+\frac{v^2-w^2}{v^3}\,\frac{\cosh(v\beta/2)-\cosh[v(\beta/2-\tau)]}{\sinh(v\beta/2)}.$$

The displacement is Gaussian, so

$$\left\langle\frac1r\right\rangle=\int_0^\infty\frac{4\pi r\,e^{-r^2/(2D)}}{(2\pi D)^{3/2}}dr=\sqrt{\frac2{\pi D}}.$$

In $\langle S-S_T\rangle$ the kinetic terms cancel. Using (4) and the symmetry $\tau\to\beta-\tau$,

$$F-F_{\rm free}\le(F_T-F_{\rm free})-\frac{\langle S_{\rm mem}\rangle}\beta-\frac\alpha{\sqrt\pi}\int_0^{\beta/2}\frac{G_1(\tau)}{\sqrt{D_\beta(\tau)}}d\tau. \tag{7}$$

As $\beta\to\infty$, (5) tends to $\frac32(v-w)$ and (6) to $3(v^2-w^2)/(4v)$. Their difference is

$$\frac{3(v-w)}{4v}[2v-(v+w)]=\frac{3(v-w)^2}{4v}.$$

Also $G_1\to e^{-\tau}$, and the ground energy obeys

$$E_0\le E(v,w)=\frac{3(v-w)^2}{4v}-\frac\alpha{\sqrt\pi}\int_0^\infty\frac{e^{-\tau}}{\sqrt{D(\tau)}}d\tau, \tag{8}$$

$$D(\tau)=\frac{w^2}{v^2}\tau+\frac{v^2-w^2}{v^3}(1-e^{-v\tau}).$$

The first term is the cost of binding the carrier to its partner; the second is the gain from the lattice.

## What the simpler settings leave out

If $v=w$, the partner disappears and $D=\tau$. The integral is $\sqrt\pi$, so $E=-\alpha$. This equals the second-order energy:

$$-\sum_k\frac{|V_k|^2}{1+k^2/2}=-\frac{\sqrt2\alpha}\pi\int_0^\infty\frac{dk}{1+k^2/2}=-\alpha.$$

If $w\to0$ at fixed $v$, the partner is infinitely heavy and the carrier is localized. Then $D\le1/v$, so $E\le\frac34v-\alpha\sqrt{v/\pi}$. The right side is smallest at $\sqrt v=2\alpha/(3\sqrt\pi)$, where it is $-\alpha^2/(3\pi)$, the static Gaussian result. At $\alpha=5$ this is only $-2.65$, so a purely static treatment is a poor choice there.

At this coupling, keeping the full integral at $w=0$ improves on it, but not through a distinct localized state. For small $v$, $D\approx\tau-v\tau^2/2$ and $D^{-1/2}\approx\tau^{-1/2}(1+v\tau/4)$, which gives

$$E(v,0)\approx-\alpha+v\left(\frac34-\frac\alpha8\right).$$

At $\alpha=5$ the energy rises from $-5$ as the carrier begins to localize. A numerical search down to $v=e^{-4}\approx0.018$ returned $-4.998$, the value this expansion gives at that lower edge. Above $\alpha=6$ the initial slope is negative; slightly below $\alpha=6$, a separate minimum at finite $v$ already lies under $-\alpha$. This switch to a localized carrier is a property of the restricted trial family, not a phase transition.

## Minimizing the bound

At small $\tau$, $D\approx\tau$, so the integrand of (8) has an inverse-square-root singularity. Setting $\tau=s^2$ turns it into $2se^{-s^2}/\sqrt{D(s^2)}$, which tends to 2 at the origin. Gauss–Legendre quadrature on $0\le s\le6.5$ then works well, since the omitted tail carries a factor of order $e^{-42}$.

The variables $a=\ln w$ and $b=\ln(v-w)$ enforce $v>w>0$. For $q=v$ or $w$, let $I_q=\frac\alpha{2\sqrt\pi}\int_0^\infty e^{-\tau}D^{-3/2}\partial_qD\,d\tau$. Then

$$E_v=\frac34\left(1-\frac{w^2}{v^2}\right)+I_v,\qquad E_w=-\frac{3(v-w)}{2v}+I_w,$$

$$\partial_wD=\frac{2w}{v^2}\left[\tau-\frac{1-e^{-v\tau}}v\right],$$

$$\partial_vD=-\frac{2w^2\tau}{v^3}+\left(\frac{3w^2}{v^4}-\frac1{v^2}\right)(1-e^{-v\tau})+\frac{v^2-w^2}{v^3}\tau e^{-v\tau}.$$

Changing $a$ at fixed $b$ moves both $v$ and $w$, so $E_a=w(E_v+E_w)$ and $E_b=(v-w)E_v$. A coarse scan supplies the start. Newton steps then use second derivatives from finite differences of this gradient, and a step is shortened if it raises the energy. At $\alpha=5$:

| Step | $v$ | $w$ | $E/\hbar\omega$ |
|---|---:|---:|---:|
| 0 | 3.7465 | 2.1085 | −5.43549 |
| 1 | 4.0991 | 2.1584 | −5.44001 |
| 2 | 4.0359 | 2.1406 | −5.44014 |
| 4 | 4.0343 | 2.1400 | −5.44014 |

The elastic cost is $3(4.0343-2.1400)^2/(4\times4.0343)=0.667$ and the interaction is $-6.107$, which sum to $-5.440$.

Relative to adaptive quadrature at the same $v,w$, the energy error is $0.35\,\hbar\omega$ with 5 nodes, $-4.5\times10^{-4}$ with 10, and $-1.0\times10^{-6}$ with 20. Twenty nodes are ample here. The negative signs matter: with too few nodes the integral can be overestimated, so that the computed energy falls below the true value of $E(v,w)$ and loses the guarantee of an upper bound.

## Choosing by coupling strength

| $\alpha$ | Bound$/\hbar\omega$ | $(v/w)^2$ | Second-order shortfall |
|---:|---:|---:|---:|
| 1 | −1.013 | 1.17 | 1.3% |
| 3 | −3.133 | 1.79 | 4.3% |
| 5 | −5.440 | 3.55 | 8.1% |
| 7 | −8.113 | 13.1 | 13.7% |
| 9 | −11.486 | 59.0 | 21.6% |
| 11 | −15.710 | 176 | 30.0% |

The shortfall is relative to the magnitude of the variational bound. Since the true energy lies at or below the bound, the shortfall is a lower limit on the relative error of second order. Within this model, second order suffices near $\alpha=1$ if an error of a few percent is acceptable; by $\alpha=5$ the variational setting is worth using. The ratio $(v/w)^2$ is the total mass of the trial pair in band masses. It shows the trial carrier becoming heavy, but it is not a separately derived transport mass.

The bound does not reveal its own distance from the true energy. A smaller problem gives some indication: one dimension, two modes of wave numbers $\pm k$ with $k=1$, and coupling $g=0.8$ each. In (8) the factor 3 becomes 1 and $\alpha/\sqrt{\pi D}$ becomes $2g^2e^{-k^2D/2}$. Conservation of total momentum removes the carrier coordinate, and diagonalization with 18 number states per mode gives $-0.9082$. The minimized bound is $-0.9064$, higher by 0.2%. The difference depends on the wave number and the coupling, and it can be much larger for phonons of shorter wavelength. This one case illustrates the bound but does not fix its error in three dimensions at $\alpha=5$.

## A hole in the regime of gallium oxide

Take rough values for $\beta$-Ga₂O₃: one effective phonon of 44 meV, $\varepsilon_\infty=3.6$ and $\varepsilon_0=10.2$, so $\kappa=0.1797$. The hole mass is chosen to give $\alpha=5$. With $\mathrm{Ry}=13606$ meV, (2) requires

$$\frac m{m_e}=\frac{44}{13606}\left(\frac5{0.1797}\right)^2\approx2.50,$$

a heavy mass suited to a flat valence band. The bound is $-5.440\times44=-239$ meV: in the continuum model without a phonon cutoff, the hole level moves into the gap by at least that much. For an electron of rough mass $0.28\,m_e$, $\alpha=5\sqrt{0.28/2.503}=1.67$. Its bound is $-75$ meV against $-74$ meV from second order, so the simpler setting is adequate for that electron within this model.

The rms separation of the trial pair gives a measure of the hole polaron's size:

$$r_{\rm rms}=\ell\sqrt{\frac3{2\mu v}}=\ell\sqrt{\frac{3v}{2(v^2-w^2)}}=0.832\times0.719=0.60\ \text{nm}.$$

That is not large compared with atomic spacings, so the phonon cutoff matters. Keeping $k<k_c$ in the mode sum gives

$$\frac{\sqrt2\alpha}\pi\int_0^{k_c}e^{-k^2D/2}dk=\frac\alpha{\sqrt{\pi D}}\,\mathrm{erf}\left(k_c\sqrt{D/2}\right),$$

which replaces $\alpha/\sqrt{\pi D}$ in (8). A rough primitive-cell volume of 0.105 nm³ gives a sphere of radius $k_c=(6\pi^2/0.105)^{1/3}=8.26$ nm⁻¹. Minimizing again gives $-210$ meV, 12% shallower than without the cutoff. This number is a closer reference than the continuum one for a result summed over a finite Brillouin zone, but only an approximate one: the sphere ignores the zone's shape, and the band is taken as parabolic throughout.

Other choices also move the result:

- **Phonon energy.** With 70 meV instead of 44, at fixed mass and dielectric constants, $\alpha$ falls to 3.96 but the bound deepens to $-295$ meV. The effective phonon needs more care than the last digits of the minimization.
- **Temperature.** At 300 K, $\beta=1.70$, and minimizing (7) gives a free-energy shift bounded by $-346$ meV without the cutoff, or $-300$ meV with the same $k_c$. It includes entropy and is not a binding energy to be exchanged for the $-239$ meV.
- **Mass anisotropy.** At second order each direction contributes in proportion to $\sqrt{m(\hat k)}$, where $1/m(\hat k)$ is the inverse mass along $\hat k$. A 3:1 ratio of one longitudinal to two equal transverse masses, at fixed product of the three, weakens the shift by 2.6%. The effect grows with the ratio, to about 10% at 10:1 and 31% at 100:1. The top valence band of $\beta$-Ga₂O₃ is very flat along some directions and dispersive along others, so the small 3:1 figure should not be assumed for its holes. These estimates hold at weak coupling and are not established at $\alpha=5$.
- **Device field.** At 2 MV/cm the potential drop over $r_{\rm rms}$ is $0.2\times0.598$ V, or 120 meV for one charge. It equals one phonon energy already at 0.74 MV/cm and would equal the zero-field bound at 4.0 MV/cm. This compares scales and does not predict an ionization field, but a zero-field polaron is doubtful in the high-field region of a device.

Real $\beta$-Ga₂O₃ has several polar modes and direction-dependent screening. For its holes the continuum is also a serious limitation: a hole trapped at oxygen distorts nearby bonds. The cutoff moves the number by 30 meV, but it does not supply this short-range energy, which the model cannot size. For such a hole, use the variational setting for the long-range polar part and an explicit lattice distortion in a supercell for self-trapping. Do not add the two energies unless the long-range polarization already present in the supercell has been separated out.
